# Hafnium-to-oxygen backscattering ratio of a thin HfO2 film with target recoil

**Question**

A uniform HfO$_2$ film, 3.0 nm thick, lies on silicon. Helium ions of energy $E=1.5$ MeV strike it at normal incidence, and a small detector counts those scattered through the laboratory angle $\theta=170^\circ$. The Hf and O peaks are fully resolved, and each detected ion has made one large-angle collision.

Write $m$ for the ion mass, $M$ for the target mass and $x=m/M$. The masses are 4.0015 u (He nucleus), 15.999 u (O) and 178.49 u (Hf). The symbol $e^2$ stands for $e^2/4\pi\varepsilon_0=1.4400$ MeV fm, and $k=Z_1Z_2e^2$, with $Z_1=2$. Energies are in keV or MeV and cross-sections in barn/sr, where 1 barn = 100 fm$^2$.

**(a)** Derive the Coulomb cross-section for a fixed nucleus and find the peak-area ratio $A_{\rm Hf}/A_{\rm O}$ in that approximation.

**(b)** Let the nucleus recoil. Derive the laboratory cross-section and the energy of the scattered ion.

**(c)** Find the leading recoil correction for small $x$, and the limit $\theta\to180^\circ$.

**(d)** Evaluate the corrected ratio at $170^\circ$. What composition would be inferred if recoil were ignored?

**(e)** Estimate the effect of the target's electrons.

**(f)** Can the recoil correction be seen in a measurement on this film?

**Model answers**

**(a) Fixed nuclei**

Let an ion of speed $v$ and impact parameter $b$ be deflected through $\theta$. Its speed is the same before and after, so its momentum changes by $2mv\sin(\theta/2)$ along the symmetry axis of the orbit. Measure the polar angle $\varphi$ from that axis; it runs between $\mp(\pi-\theta)/2$. Angular momentum conservation gives $r^2\dot\varphi=vb$, so $dt/r^2=d\varphi/(vb)$. The impulse along the axis is therefore

$$\int\frac{k}{r^2}\cos\varphi\,dt=\frac{k}{vb}\int_{-(\pi-\theta)/2}^{(\pi-\theta)/2}\cos\varphi\,d\varphi=\frac{2k}{vb}\cos\frac{\theta}{2}.$$

Equating this to the momentum change, and using $mv^2=2E$,

$$b=\frac{k}{2E}\cot\frac{\theta}{2}.$$

Ions in the ring $2\pi b\,|db|$ emerge in the solid angle $2\pi\sin\theta\,|d\theta|$. Since $|db/d\theta|=(k/2E)/[2\sin^2(\theta/2)]$ and $\sin\theta=2\sin(\theta/2)\cos(\theta/2)$,

$$\sigma=\frac{b}{\sin\theta}\left|\frac{db}{d\theta}\right|=\left(\frac{k}{4E}\right)^2\frac{1}{\sin^4(\theta/2)}.$$

The area of peak $i$ is $A_i=Q\Omega\, n_i\int\sigma_i(E(z))\,dz$, where $Q$ is the number of ions, $\Omega$ the solid angle, $n_i$ the number density and $z$ the depth. Both cross-sections vary as $1/E^2$ and both elements occupy the same depths, so the integral of $1/E^2$ cancels from the ratio along with $Q$ and $\Omega$. What remains is

$$\frac{A_{\rm Hf}}{A_{\rm O}}=\frac{n_{\rm Hf}}{n_{\rm O}}\left(\frac{Z_{\rm Hf}}{Z_{\rm O}}\right)^2=\frac12\left(\frac{72}{8}\right)^2=\frac{81}{2}=40.5 .$$

The factor 81 is the ratio per atom; the half comes from stoichiometry.

**(b) Recoiling nuclei**

In the centre-of-mass frame the relative motion has reduced mass $\mu=mM/(m+M)$ and energy

$$E_c=\tfrac12\mu v^2=\frac{E}{1+x}.$$

The derivation in (a) applies with $m\to\mu$, $E\to E_c$ and $\theta\to\theta_c$, the centre-of-mass angle.

In this frame the ion has speed $u=v/(1+x)$ before and after the collision. The frame itself moves at $xu$ along the beam. Adding velocities gives

$$\tan\theta=\frac{\sin\theta_c}{\cos\theta_c+x}\quad\Rightarrow\quad \sin(\theta_c-\theta)=x\sin\theta .$$

For $x<1$ this has one solution, $\theta_c=\theta+\arcsin(x\sin\theta)$. Write $s=\sin\theta$, $c=\cos\theta$ and $q=\cos(\theta_c-\theta)=\sqrt{1-x^2s^2}$. The addition formulas give

$$\sin\theta_c=s(q+xc),\qquad \cos\theta_c=cq-xs^2 .$$

Differentiating $\sin(\theta_c-\theta)=x\sin\theta$ gives $q(d\theta_c/d\theta-1)=xc$, so $d\theta_c/d\theta=(q+xc)/q$. The same ions are counted in either frame, and the ratio of solid angles is

$$\frac{\sin\theta_c\,d\theta_c}{\sin\theta\,d\theta}=\frac{(q+xc)^2}{q}.$$

Hence

$$\sigma=\left(\frac{k}{4E}\right)^2\frac{(1+x)^2(q+xc)^2}{q\,\sin^4(\theta_c/2)} .$$

To remove $\theta_c$, use $2\sin^2(\theta_c/2)=1-cq+xs^2$ and expand

$$\begin{aligned}(q+c)(1-cq+xs^2)&=q(1-c^2)+c(1-q^2)+xs^2(q+c)\\&=s^2\left[q+x^2c+xq+xc\right]\\&=s^2(1+x)(q+xc).\end{aligned}$$

The second line used $1-q^2=x^2s^2$. It follows that $(1+x)(q+xc)/\sin^2(\theta_c/2)=2(q+c)/s^2$, and

$$\boxed{\sigma=\left(\frac{k}{4E}\right)^2F(x),\qquad F(x)=\frac{4(q+\cos\theta)^2}{q\sin^4\theta}}$$

The scattered ion's laboratory energy, as a fraction $K$ of $E$, follows from the same addition of velocities:

$$K=\frac{1+x^2+2x\cos\theta_c}{(1+x)^2}=\frac{q^2+2xcq+x^2c^2}{(1+x)^2}=\left(\frac{q+x\cos\theta}{1+x}\right)^2 .$$

The middle step inserts $\cos\theta_c$ and uses $1+x^2-2x^2s^2=q^2+x^2c^2$. At $170^\circ$, $K$ is 0.3626 for O, 0.5658 for Si and 0.9148 for Hf. Ions scattered at the surface thus have 544, 849 and 1372 keV. The Hf peak stands clear of silicon, but the O peak lies below the silicon edge, on top of counts from the substrate.

**(c) Limits**

At $x=0$, $q=1$. With $s^2=(1-c)(1+c)$,

$$F(0)=\frac{4(1+c)^2}{s^4}=\frac{4}{(1-c)^2}=\frac{1}{\sin^4(\theta/2)},$$

as in (a). For small $x$ put $q=1-\eta$, with $\eta=x^2s^2/2+O(x^4)$. To first order in $\eta$,

$$\frac{(q+c)^2}{q}=(1+c)^2+\eta\left[(1+c)^2-2(1+c)\right]=(1+c)^2-\eta s^2 .$$

Multiplication by $4/s^4$ gives

$$F(x)=\frac{1}{\sin^4(\theta/2)}-2x^2+O(x^4).$$

There is no term linear in $x$. The leading correction is the same at every fixed nonzero angle, so it matters most, relative to $F(0)$, at backward angles, where $F(0)$ is smallest.

As $\theta\to180^\circ$, both $q+c$ and $s$ vanish. Expanding in $s$, $q=1-x^2s^2/2+\dots$ and $c=-1+s^2/2+\dots$, so $q+c=(1-x^2)s^2/2+\dots$ and

$$F\to(1-x^2)^2 .$$

This falls to zero as $x\to1$: an ion that hits an equal free mass head-on stops and does not return.

**(d) The corrected ratio**

The mass ratios are $x_{\rm O}=0.25011$ and $x_{\rm Hf}=0.02242$. At $170^\circ$,

$$F(0)=1.01537,\qquad F(x_{\rm O})=0.89400,\qquad F(x_{\rm Hf})=1.01436 .$$

Recoil lowers the oxygen yield by 12.0% and the hafnium yield by 0.1%, each relative to a fixed nucleus. Therefore

$$\frac{A_{\rm Hf}}{A_{\rm O}}=40.5\times\frac{1.01436}{0.89400}=45.95,$$

which is 13.5% above the fixed-nucleus value. The leading term of (c) gives $40.5\times1.01436/0.89026=46.15$, already close. The detector angle is not critical: the full formula gives 45.85 at $165^\circ$ and 46.02 at $175^\circ$.

The formula for $F$ was tested by integrating Newton's equations for two free, repelling particles and differentiating the laboratory angle with respect to $b$. In units of $k/(mv^2)$, the impact parameter $b=0.082$ with the oxygen mass ratio led to $170.01^\circ$ and $F=0.89396$, against 0.89398 from the formula. With the hafnium mass ratio, $b=0.089$ led to $169.82^\circ$ and 1.01490, against 1.01492.

If recoil is ignored, the ratio is read as $81\,n_{\rm Hf}/n_{\rm O}$. A stoichiometric film then appears to have

$$\frac{n_{\rm O}}{n_{\rm Hf}}=\frac{81}{45.95}=1.763$$

instead of 2, a false oxygen deficiency of 12%.

**(e) Electron screening**

The ion turns round very close to the nucleus, well inside most of the electron cloud. There the potential energy is nearly $k/r-V_0$, where the constant $V_0$ is the ion's attraction to the electrons. The ion arrives with local kinetic energy raised to $E_c+V_0$. Its angular momentum is conserved, so its effective impact parameter $b'$ obeys

$$b\sqrt{E_c}=b'\sqrt{E_c+V_0}\quad\Rightarrow\quad b^2=b'^2\left(1+\frac{V_0}{E_c}\right).$$

For backscattering the path is nearly radial, so bending in the outer cloud is neglected. The cross-section is proportional to $|d(b^2)/d\cos\theta_c|$, and the Coulomb value $\sigma_R$ varies as the inverse square of energy. Thus

$$\sigma=\left(1+\frac{V_0}{E_c}\right)\frac{\sigma_R(E_c)}{(1+V_0/E_c)^2}=\frac{\sigma_R(E_c)}{1+V_0/E_c}.$$

The Thomas-Fermi atom supplies $V_0$. In Hartree atomic units its electron density is $n=(2U)^{3/2}/(3\pi^2)$, where $U$ is the electrostatic potential, and $\nabla^2U=4\pi n$ outside the nucleus. Put $U=Z_2\Phi(\xi)/r$ with $r=a\xi$. Then

$$\Phi''=\frac{8\sqrt2}{3\pi}Z_2^{1/2}a^{3/2}\,\frac{\Phi^{3/2}}{\sqrt{\xi}} .$$

The choice $a=(9\pi^2/128)^{1/3}Z_2^{-1/3}$ makes the prefactor one. With $\Phi(0)=1$ and $\Phi(\infty)=0$, numerical solution gives $\Phi\simeq1-1.5881\,\xi$ near the nucleus. Hence $V_0=1.5881\,k/a$, which is 1.56 keV for O and 29.24 keV for Hf.

The centre-of-mass energies are 1199.9 keV and 1467.1 keV, so the yield factors are

$$\frac{1}{1+1.56/1199.9}=0.9987,\qquad \frac{1}{1+29.24/1467.1}=0.9805 .$$

Numerical orbits in the full Thomas-Fermi potential of Hf, at $b=0.043\,k/E_c$ (close to $170^\circ$), gave 0.9806, which supports the constant-shift argument. The ratio becomes

$$45.95\times\frac{0.9805}{0.9987}=45.1 .$$

Screening offsets a small part of the recoil correction, because it acts mainly on hafnium. Unlike the recoil factor it depends on beam energy, and it grows as $E$ is lowered.

The Thomas-Fermi model is itself approximate. For the oxygen atom, an unrestricted Hartree-Fock calculation in the cc-pVTZ basis gives $V_0=1.21$ keV, so the Thomas-Fermi value is 1.29 times as large. If the hafnium value were too large by the same factor, which is a trial assumption and not a calculation for Hf, the ratio would be 45.3. The model uncertainty suggested by this trial is about 0.2, much less than the recoil shift of 5.5.

**(f) A real film**

Take rough typical values: film density 9.7 g/cm$^3$, 50 µC of singly charged ions and a solid angle of 3.0 msr. The film then holds $8.33\times10^{15}$ Hf and $1.665\times10^{16}$ O atoms per cm$^2$. The unscreened oxygen cross-section is

$$\left(\frac{16\times1.4400}{4\times1.5}\right)^2\times0.89400\ {\rm fm}^2/{\rm sr}=0.1318\ \text{barn/sr},$$

and that of hafnium is 12.1 barn/sr. The expected counts are about 2060 for O and 94 400 for Hf.

The silicon background under the O peak comes from the depth $D$ at which the emerging ion has the energy $K_{\rm O}E$. With a constant, rough stopping power $S=0.27$ keV/nm,

$$K_{\rm Si}(E-SD)-\frac{SD}{|\cos\theta|}=K_{\rm O}E\quad\Rightarrow\quad D=\frac{(K_{\rm Si}-K_{\rm O})E}{S\,(K_{\rm Si}+1/|\cos\theta|)}=714\ {\rm nm}.$$

For a 30 keV window this silicon contributes about 191 000 counts when the crystal is randomly oriented. Both figures are on the high side, because silicon stops the slower, emerging ions more strongly than this constant $S$ allows. If the mean background is known, the relative counting error of the oxygen area is

$$\frac{\sqrt{2055+190573}}{2055}=21\% ,$$

too large to reveal a 12% change in oxygen yield. If the beam is aligned with a crystal channel and the silicon yield falls to a rough 4% of its random value, the background is about 7620 counts and the error is 4.8%. Fixed nuclei would give $2055\times(1.01537/0.89400-1)\simeq279$ more oxygen counts, about 2.8 times the counting error of $\sqrt{2055+7623}\simeq98$ counts. This figure rests on two favourable assumptions. First, a 4% yield is typical of the near-surface region of bare silicon, whereas these counts come from several hundred nanometres deep, where dechannelling has raised the yield, and scattering on the Hf atoms of the amorphous film already sends roughly 2 to 3% of the beam beyond the critical angle (about $0.5^\circ$). At 8% the factor is $279/\sqrt{2055+15246}\simeq2.1$. Second, the background is taken as known exactly. Measuring it in an equal window beside the peak gives $279/\sqrt{2055+2\times7623}\simeq2.1$ even at 4%, and an error of 3.7% in its level equals the whole effect. With an 8% yield and a background measured in this way, the factor is only $279/\sqrt{2055+2\times15246}\simeq1.5$. The overestimate of the background noted above works the other way. With this dose the correction is thus hidden for a random orientation and at best marginally visible, at roughly 1.5 to 3 standard errors, when the beam is channelled.

The comparison also assumes that all the oxygen belongs to HfO$_2$, which need not hold in a real film. A 0.5 nm SiO$_2$ interlayer, at a rough 2.2 g/cm$^3$, adds 13.2% to the oxygen, and its signal merges with the film's. With recoil included and screening left out, the ratio drops from 45.95 to 40.6. This nearly equals the fixed-nucleus value, but the agreement is an accident of the chosen thicknesses: an observed 40.5 would not show that recoil is absent.

Two other effects are small here. Slowing in the film, at a rough 0.6 keV/nm, costs 1.8 keV and raises the Coulomb yield at the back by 0.24% for both elements alike, so it cancels as shown in (a). The head-on distance of closest approach to oxygen, $k/E_c=19.2$ fm, is well above the rough sum of the nuclear radii, 5.3 fm, which supports the use of a pure Coulomb force. At higher beam energies that support weakens, and a measured oxygen cross-section should replace the formula. The full set of values is in the numerical output.

## Values computed for the example and the checks

```
He mass: 4.0015 u
O mass: 15.999 u
Hf mass: 178.49 u
Mass ratio x, O: 0.25011
Mass ratio x, Hf: 0.02242
Ratio, fixed nuclei: 40.5
F for infinite target mass, 170 deg: 1.01537
F for O, 170 deg: 0.89400
F for Hf, 170 deg: 1.01436
Orbit test O: angle 170.01 deg, F orbit 0.89396, F formula 0.89398
Orbit test Hf: angle 169.82 deg, F orbit 1.01490, F formula 1.01492
Orbit test O, wider b: angle 115.70 deg, F orbit 1.82023, F formula 1.82030
Ratio with recoil, 170 deg: 45.95
Recoil change of ratio: 13.46 %
Ratio from leading recoil term: 46.15
Ratio with recoil, 165 deg: 45.85
Ratio with recoil, 175 deg: 46.02
Apparent O/Hf if recoil ignored: 1.763
Beam energy: 1.5 MeV
e^2/(4 pi eps0): 1.4400 MeV fm
Cross-section O: 0.1318 barn/sr
Cross-section Hf: 12.115 barn/sr
K for O, Si, Hf: 0.3626, 0.5658, 0.9148
Energies O, Si edge, Hf: 544, 849, 1372 keV
Thomas-Fermi initial slope (magnitude): 1.5881
Centre-of-mass energy O, Hf: 1199.9, 1467.1 keV
Screening shift V0 O, Hf: 1.56, 29.24 keV
Screening factor O, Hf: 0.9987, 0.9805
Screening factor Hf from orbits: 0.9806
Ratio with recoil and screening: 45.11
V0 of O, Hartree-Fock cc-pVTZ: 1.21 keV
Thomas-Fermi V0 / Hartree-Fock V0, O: 1.29
Ratio if Hf V0 is too large by same factor: 45.30
Film: 3.0 nm, 9.7 g/cm3
Areal density Hf, O: 8.326e+15, 1.665e+16 atoms/cm2
Charge 50 uC, solid angle 3.0 msr
Counts O, Hf (no screening): 2055, 94431
Film stopping 0.60 keV/nm, loss 1.8 keV
Common yield rise at film back from slowing: 0.24 %
Closest approach He-O: 19.2 fm
Rough sum of nuclear radii He+O: 5.3 fm
SiO2 interlayer: 0.5 nm, 2.2 g/cm3
Interlayer O relative to film O: 13.2 %
Ratio with recoil and interlayer O: 40.58
Si: 2.33 g/cm3, stopping 0.27 keV/nm
O window 30 keV, Si depth behind it 714 nm
Si background under O, random: 190573 counts
Channelled yield fraction: 0.04
Si background, channelled: 7623 counts
O counting error, random: 21.4 %
O counting error, channelled: 4.8 %
```
